\section*{Ginstling–Brounshtein Law for a Spherical Product Shell of Unchanged Volume, part 2}

A sphere of reactant is converted from the outside by a species that diffuses inward through the product shell to a sharp front. The outer radius is $R$, the front radius is $r=xR$, and the converted fraction is $a=1-x^3$. At distance $\rho$ from the centre, the radial flux per unit total area is $j=-D\,\partial c/\partial\rho$, positive outward. In a porous shell $c$ (mol/m$^3$) refers to the pore gas and $D$ (m$^2$/s) is the effective diffusivity. Unit total volume of reactant, pores included, consumes $N$ moles.

For surface concentration $c_0$, zero concentration at the front and a steady profile, the inward flow is $Q=4\pi Dc_0rR/(R-r)$, and the front obeys $-4\pi Nr^2dr/dt=Q$. With constant $D$, $c_0$, temperature and total volume,
\begin{equation}
G(a)=1-\frac{2a}{3}-(1-a)^{2/3}=kt,\qquad
k=\frac{2Dc_0}{NR^2},
\label{eq:lawtwo}
\end{equation}
with completion at $t_{\rm f}=1/(3k)$. A form suited to computation is
\begin{equation}
G(a)=\frac{a^2(1+2x)}{3(1+x+x^2)^2},\qquad x=(1-a)^{1/3}.
\label{eq:stable}
\end{equation}
The explicit solution, with $\beta=\arcsin\sqrt{3kt}$, is
\begin{equation}
1-x=2\sin\frac{\beta}{3}\cos\left(\frac{\beta}{3}-\frac{\pi}{6}\right).
\label{eq:stableinverse}
\end{equation}
With $q=1-x$, the conversion is then $a=q(3-3q+q^2)$. The planar (Jander) law is $(1-x)^2=kt$.

Storage of mobile species lengthens the time by at most the fraction $\epsilon=\phi c_0/N$, where $\phi$ is the open porosity.

Let $k_g$ be the mass-transfer coefficient of the gas film and $k_s$ the rate constant of an irreversible first-order front reaction, both in m/s. With $c_0$ now the bulk-gas concentration,
\begin{equation}
t=\frac N{c_0}\left\{\frac{R^2G(a)}{2D}+\frac{Ra}{3k_g}
+\frac R{k_s}\left[1-(1-a)^{1/3}\right]\right\}.
\label{eq:linpar}
\end{equation}
Relative to the diffusion time at completion, the film adds $2D/(k_gR)$ and the front reaction adds $6D/(k_sR)$. The concentration at the front is written $c_i$.

\subsection{Product of different volume}

Let the product occupy $Z$ times the volume of the reactant it replaces, and let the outer radius be $s$. Then
\begin{equation}
s^3=r^3+Z(R^3-r^3)=R^3[1+(Z-1)a].
\end{equation}
With the surface at $s$ and no film or reaction resistance, the front balance becomes
\begin{equation}
-\left(r-\frac{r^2}{s}\right)dr=\frac{Dc_0}{N}\,dt .
\end{equation}
Storage in the moving shell is neglected, as before. Differentiating the volume relation gives $s^2ds=(1-Z)r^2dr$, so for $Z\ne1$
\begin{equation}
\frac{r^2}{s}\,dr=\frac{s\,ds}{1-Z}.
\end{equation}
Both radii equal $R$ at the start. Integration therefore gives
\begin{equation}
\frac{R^2-r^2}{2}-\frac{s^2-R^2}{2(Z-1)}=\frac{Dc_0t}{N}.
\end{equation}
Multiplication by $2/R^2$ and insertion of $r$ and $s$ lead to
\begin{equation}
1-(1-a)^{2/3}-\frac{[1+(Z-1)a]^{2/3}-1}{Z-1}=kt .
\label{eq:Z}
\end{equation}
As $Z\to1$ the fraction tends to $2a/3$, and Eq.~(\ref{eq:lawtwo}) is recovered. At completion, expansion of $Z^{2/3}$ to second order in $Z-1$ gives $kt=1/3+(Z-1)/9$. The relative change of the completion time is thus $(Z-1)/3$ to first order. An expanding product delays completion because it thickens the shell.

\subsection{Worked example: magnetite to hematite}

A porous magnetite pellet of radius 6.0 mm is oxidized in air at $1000\,^\circ$C and 760 Torr by the reaction
\begin{equation}
4\,{\rm Fe_3O_4}+{\rm O_2}\longrightarrow6\,{\rm Fe_2O_3}.
\end{equation}
Oxygen diffuses through the pores of the hematite shell. The rough typical inputs are an effective diffusivity $D=0.20$ cm$^2$/s, an open porosity of 0.30 and an oxygen fraction of 0.21. The ideal-gas law, with $R_g$ the gas constant and $p$ the total pressure, gives
\begin{equation}
c_0=\frac{0.21\,p}{R_gT}=2.010\ {\rm mol/m^3}.
\end{equation}
A cubic magnetite cell with an edge of about 0.84 nm holds eight formula units, which take up two oxygen molecules. With $N_A$ the Avogadro constant,
\begin{equation}
N=\frac{(1-0.30)\times2}{N_A(0.84\times10^{-9}\,{\rm m})^3}
=3922\ {\rm mol/m^3}.
\end{equation}
The rate constant is therefore
\begin{equation}
k=\frac{2(0.20\times10^{-4})(2.010)}
{3922\,(6.0\times10^{-3})^2}\ {\rm s^{-1}}
=5.69\times10^{-4}\ {\rm s^{-1}},
\end{equation}
and the completion time is $1/(3k)=585$ s, or 9.8 min.

Half conversion requires $G(0.5)=0.0367$ and takes 64 s. Ninety per cent conversion requires $G(0.9)=0.1846$ and takes 324 s. Conversion of 99\% takes 516 s, so the last 1\% uses about 70 s, or 12\% of the total. At 300 s, $kt=0.171$; the explicit solution gives a core radius of 2.95 mm and $a=0.88$. The planar law with the same $k$ would give completion after 1756 s, three times the spherical result.

\subsection{Size of the neglected effects}

The percentages below are changes of the completion time relative to 585 s, with the other inputs held fixed. They are separate estimates, not terms of a complete model.

\paragraph{Storage, volume and equilibrium pressure.}
The storage ratio is $\epsilon=0.30\times2.010/3922=1.5\times10^{-4}$, so the steady profile is an excellent approximation here. The rough cell dimensions of the two oxides give $Z\simeq1.02$. If the pellet expands at constant porosity, Eq.~(\ref{eq:Z}) lengthens the process by $0.7\%$. A non-zero concentration $c_i$ at the front replaces $c_0$ by $c_0-c_i$ in $k$, because the steady flow is proportional to the concentration difference. Thermodynamic fits put the equilibrium oxygen pressure at 0.001 to 0.002 Torr at this temperature; even for a generous 0.01 Torr the relative reduction is only $6\times10^{-5}$.

\paragraph{Gas film.}
The Sherwood number is defined by ${\rm Sh}=2Rk_g/D_g$, with $D_g$ the diffusivity in free gas. For ${\rm Sh}=10$ and $D_g=2.5$ cm$^2$/s, $k_g=20.8$ cm/s, and the film adds
\begin{equation}
\frac{2D}{k_gR}=\frac{2(0.20)}{(20.8)(0.60)}=3.2\%.
\end{equation}
In unbounded still gas, the shell-flow formula with an infinite outer radius gives $k_g=D_g/R$, or ${\rm Sh}=2$, and the addition is $16\%$.

The effect on early conversion is larger. The film contributes $0.032\times585\simeq19$ s at completion, and by Eq.~(\ref{eq:linpar}) this contribution is proportional to $a$. At $a=0.10$ it is 1.9 s, while diffusion through the shell takes 2.0 s. The pure diffusion law is then wrong by nearly a factor of two in time, although its completion time is changed by only $3.2\%$.

\paragraph{Front reaction.}
No value of $k_s$ is assumed. Setting $6D/(k_sR)=0.10$ gives $k_s=20$ cm/s; a slower reaction adds more than $10\%$ to the completion time. Use of the diffusion law for this pellet therefore requires evidence that $k_s$ is well above this value.

\paragraph{Drift through stagnant nitrogen.}
Oxygen is consumed at the front, whereas nitrogen has no net flow. The moving oxygen produces a drift of the gas mixture. With $Y$ the oxygen mole fraction and $C$ the total gas concentration, taken as constant, the oxygen flux satisfies
\begin{equation}
j=-DC\frac{dY}{d\rho}+Yj
\quad\Longrightarrow\quad
j=DC\frac{d}{d\rho}\ln(1-Y).
\end{equation}
The steady problem is thus the earlier one with $C Y$ replaced by $-C\ln(1-Y)$. The flow is multiplied by
\begin{equation}
\frac{-\ln(1-0.21)}{0.21}=1.12,
\end{equation}
which shortens the completion time by $10.9\%$. This estimate applies to molecular diffusion at uniform total pressure. It does not apply unchanged if collisions with pore walls supply part of the resistance. If the Knudsen and molecular resistances are added at uniform pressure, only the molecular part carries the factor $1-Y$. For a pore radius of 1 $\mu$m the walls then supply about $29\%$ of the resistance and the shortening falls to about $8\%$; for 0.5 $\mu$m it falls to about $6\%$.

\paragraph{Self-heating.}
Each mole of oxygen releases roughly $H=470$ kJ. This is the room-temperature value; near $1000\,^\circ$C it is about $5\%$ larger, and the temperature rises below scale in proportion. If stored heat is neglected, the heat flow $HQ$ must leave through the shell and the outer surface. For pellet conductivity $\lambda$ and surface coefficient $h$, the rise of the front temperature above the gas temperature is
\begin{align}
\Delta T&=\frac{HQ}{4\pi}\left[\frac{R-r}{\lambda rR}
+\frac1{hR^2}\right]\\
&=HDc_0\left[\frac1\lambda+\frac{x}{(1-x)Rh}\right].
\label{eq:heat}
\end{align}
The second line follows by inserting $Q=4\pi Dc_0Rx/(1-x)$. For $\lambda=1.5$ W/(m\,K), $h=441$ W/(m$^2$\,K) and $a=0.5$, this gives about 13 K across the shell and 27 K at the surface. The value of $h$ combines linearized radiation at emissivity 0.8 with convection at a Nusselt number of 10. Radiation supplies 374 of the 441 W/(m$^2$\,K), which presumes an isolated pellet facing surroundings at the gas temperature.

A radial heat-conduction calculation with a heat capacity of 3.2 J/(cm$^3$\,K) includes storage of heat. It gives front temperature rises of 88, 49 and 20 K at $a=0.1$, 0.5 and 0.9. At $a=0.1$ the steady estimate would be about 210 K, so the heat capacity limits the early rise. At $a=0.5$ the calculated 49 K exceeds the steady 40 K, because heat stored earlier is still leaving the pellet. These rises use the pure diffusion law as the heat source, which overstates the early rate. With the gas film at ${\rm Sh}=10$ included in the front motion they become 69, 45 and 20 K.

For molecular diffusion, $D$ is taken to vary as $T^{1.75}$, while $c_0$ varies as $1/T$ at fixed pressure. Their product varies as $T^{0.75}$. Applying the front temperature to the whole shell shortens the completion time by $1.6\%$. The estimate uses the isothermal front motion as its heat source and does not feed the changed rate back into that motion. It depends strongly on $h$. Among equally hot neighbours little net heat is radiated; with convection alone, $h=67$ W/(m$^2$\,K), the rises are about 110, 190 and 90 K and the shortening is about $6\%$. Knudsen resistance lowers the exponent 0.75, to about 0.4 for a pore radius of 1 $\mu$m.

\subsection{Comparison with real pellets}

Magnetite pellets about a centimetre across are oxidized in hot gas during industrial firing, and a time of minutes is a plausible scale for that process. The chosen size is therefore representative, but the effective diffusivity depends strongly on the pore structure. The calculated time is proportional to $1/D$: half the diffusivity gives twice the time. Real firing also departs from the assumption of constant temperature, since a pellet may oxidize while it is being heated, and its pores may change as it sinters. Dense magnetite grains can react more slowly than the surrounding pores supply oxygen, which blurs the sharp front. None of these three effects (heating during oxidation, changing pores and slowly reacting grains) is sized here. Among the effects that are sized, oxygen drift and weak external gas flow change the result most, by about $-11\%$ and up to $+16\%$ respectively. This ranking holds for wide pores and an isolated pellet; in fine pores the drift effect is smaller, and in a bed of pellets self-heating can be of comparable size. The 585 s is a model time for the stated inputs, not a prediction of a furnace schedule.

\subsection{Implementation}

For a given conversion, evaluate $G(a)$ from Eq.~(\ref{eq:stable}) and divide by $k$. For a given time, set $a=1$ if $kt\ge1/3$; otherwise obtain $1-x$ from Eq.~(\ref{eq:stableinverse}). If $k_g$ or $k_s$ matters, Eq.~(\ref{eq:linpar}) gives time directly from conversion. Its right-hand side increases with $a$, so a bracketed root search on $0\le a\le1$ gives conversion from time, up to the completion time obtained with $a=1$; at later times $a=1$.

A batch with several radii needs a separate $k_i=2Dc_0/(NR_i^2)$ for each size. If $v_i$ is the initial volume fraction of reactant in size class $i$, the total conversion is
\begin{equation}
a_{\rm batch}(t)=\sum_iv_i\,a(k_it),
\end{equation}
with each term set to $v_i$ after its own completion. At fixed $D$, $c_0$ and $N$, a radius larger by $10\%$ lengthens the completion time by $21\%$.

When $G(a)$ is fitted to measured conversion, the slope is $k$. With $R$ known, it determines the combination $Dc_0/N$, not $D$ alone. A separate value of $D$ requires $c_0$ and $N$ from other data. Early points should be examined for the linear contribution of Eq.~(\ref{eq:linpar}) before the slope is assigned to diffusion. The inputs and results of the example are listed in the numerical output below.

\section*{Calculated quantities}
\begin{verbatim}
INPUTS (rough typical values)
pellet radius R = 6.0 mm
temperature = 1000 C = 1273.15 K
total pressure = 760 Torr
oxygen fraction = 0.21
effective diffusivity D = 0.20 cm2/s
open porosity = 0.30
magnetite cell edge = 0.840 nm
hematite cell a, c = 0.504, 1.375 nm
free-gas diffusivity = 2.5 cm2/s
Sherwood = Nusselt number = 10
front equilibrium pressure = 0.01 Torr
heat released per mole O2 = 470 kJ/mol
pellet heat conductivity = 1.5 W/(m K)
pellet heat capacity = 3.2 J/(cm3 K)
emissivity = 0.8
gas heat conductivity = 0.08 W/(m K)
RESULTS OF THE LAW
surface oxygen concentration c0 = 2.010 mol/m3
oxygen demand N = 3922 mol/m3
rate constant k = 5.694e-04 1/s
a = 0.10: k t = 0.00116, t = 2.0 s
a = 0.50: k t = 0.03671, t = 64.5 s
a = 0.90: k t = 0.18456, t = 324.1 s
a = 0.99: k t = 0.29358, t = 515.6 s
complete conversion: 585.4 s = 9.76 min
at 300 s: core radius = 2.950 mm, a = 0.8811
planar-law completion = 1756.1 s
planar / spherical completion = 3.000
MOVING-BOUNDARY CHECK
storage 0.10, x = 0.5: time excess = 4.877 %
storage 0.10, x = 0.2: time excess = 6.776 %
storage 0.01, x = 0.5: time excess = 0.499 %
storage 0.01, x = 0.2: time excess = 0.710 %
NEGLECTED EFFECTS (change of completion time unless stated)
pore storage ratio = 1.54e-04 (bound on time excess)
volume ratio Z = 1.0207
volume change: +0.68 %
film coefficient kg = 20.8 cm/s
outer gas film: +3.2 %
outer film in still gas (Sherwood 2): +16.0 %
front rate constant that adds 10 % = 20.0 cm/s
oxygen drift factor on flow = 1.1225
oxygen drift: -10.9 %
front pressure / surface oxygen pressure = 6.3e-05
surface heat-transfer coefficient = 441 W/(m2 K)
front self-heating at a = 0.1: 88 K
front self-heating at a = 0.5: 49 K
front self-heating at a = 0.9: 20 K
self-heating: -1.6 %
\end{verbatim}
